# Cone angle and width of a dislocation etch pit

A dislocation that etches faster than the crystal around it turns into a pit. Its shape follows from two rates: the rate $v_s$ at which the surface recedes along its own normal, and the larger rate $v_d$ at which the etch tip runs down the dislocation. For a dislocation normal to the surface, the pit is a cone with

$$
\sin\theta=\frac{v_s}{v_d},\qquad h=(v_d-v_s)\,t,\qquad R=v_s t\,\sqrt{\frac{v_d-v_s}{v_d+v_s}} ,
$$

where $\theta$ is the half-angle between axis and wall, $h$ the depth below the surrounding etched surface, $R$ the mouth radius in the plane of that surface, and $t$ the etch time.

## Premises and conventions

1. At $t=0$ the crystal fills the half-space $z>0$. Its surface is the plane $z=0$, and $z$ increases into the crystal. The distance from the dislocation is $r$, so the dislocation is the line $r=0$.
2. Away from the dislocation, etching is isotropic. Each wetted element of surface advances along its normal at the constant rate $v_s$, whatever its orientation.
3. The dislocation is a line of zero width. Once etchant reaches a point on it, the etch tip advances along the line at the constant rate $v_d>v_s$.
4. Both rates are the same at every depth and time.
5. The crystal is thicker than $v_d t$, so the tip stays inside it.

Two abbreviations shorten the algebra:

$$
H=v_s t,\qquad \sin\theta=\frac{v_s}{v_d},\quad 0<\theta<\frac{\pi}{2}.
$$

$H$ is the thickness removed from the flat surface. At this stage $\theta$ is just a name for an angle defined by the rate ratio. Step 4 shows that it is the half-angle of the pit.

## Step 1: turn the rates into an arrival time

Let $T(r,z)$ be the time at which the etch front reaches the point $(r,z)$. The front at time $t$ is then the surface $T(r,z)=t$, and the points with $T<t$ have dissolved.

A front with normal rate $v_s$ removes, in a short time $dt$, the solid within a distance $v_s\,dt$ of each wetted point. On the dislocation, it also removes the next length $v_d\,dt$ of the line. Repeating these short steps builds paths that start on the original surface. Hence $T(r,z)$ is the least travel time from the plane $z=0$ to the point, with speed at most $v_s$ in the crystal and at most $v_d$ along the dislocation.

There are two classes of path.

**Paths that do not touch the dislocation.** Their downward speed is at most $v_s$, so they need at least $z/v_s$. For $r>0$, a straight vertical path achieves this time:

$$
T_{\text{flat}}=\frac{z}{v_s}.
$$

**Paths that touch the dislocation.** Let the last contact be at depth $z'$. Because $v_s<v_d$, the downward speed up to that moment is at most $v_d$, so the contact occurs no earlier than $z'/v_d$. The rest of the path lies in the crystal and covers at least the straight distance to $(r,z)$. The travel time is therefore at least

$$
f(z')=\frac{z'}{v_d}+\frac{\sqrt{r^2+(z-z')^2}}{v_s}.
$$

A path that runs straight down the dislocation to $z'$ and then straight to the point achieves this value. The least time in this class is the minimum of $f$ over $z'\ge 0$.

## Step 2: find the best place to leave the dislocation

With $1/v_d=\sin\theta/v_s$, the travel time becomes

$$
v_s f(z')=z'\sin\theta+\sqrt{r^2+(z-z')^2}.
$$

The square root is the length of the vector $(r,\;z-z')$. A vector is at least as long as its projection on any unit vector. Projection on $(\cos\theta,\;\sin\theta)$ gives

$$
\sqrt{r^2+(z-z')^2}\;\ge\; r\cos\theta+(z-z')\sin\theta .
$$

Adding $z'\sin\theta$ to both sides removes $z'$ from the right-hand side:

$$
v_s f(z')\;\ge\; z\sin\theta+r\cos\theta .
$$

Equality holds when the two vectors point in the same direction, that is, when

$$
z-z'=r\tan\theta,\qquad\text{or}\qquad z'=z-r\tan\theta .
$$

This departure point lies in the crystal or on its original surface if $z\ge r\tan\theta$. For such points the least time by way of the dislocation is

$$
T_{\text{line}}=\frac{z\sin\theta+r\cos\theta}{v_s}.
$$

The fastest path leaves the dislocation at the angle $\theta$ below the horizontal.

## Step 3: combine the two arrival times

Points with $z<r\tan\theta$ need separate treatment, because their ideal departure point would lie above the original surface. The inequality of Step 2 still bounds every path by way of the dislocation from below. For these points $r>z\cos\theta/\sin\theta$, so

$$
z\sin\theta+r\cos\theta
> z\sin\theta+\frac{z\cos^2\theta}{\sin\theta}
=\frac{z}{\sin\theta}
> z .
$$

Every path by way of the dislocation therefore takes longer than $z/v_s$, and the flat front arrives first. The same inequality shows that the expression for $T_{\text{line}}$ also exceeds $z/v_s$ here. One formula thus covers the whole crystal:

$$
T(r,z)=\frac{1}{v_s}\,\min\bigl(z,\; z\sin\theta+r\cos\theta\bigr).
$$

## Step 4: read off the pit

A point has dissolved by time $t$ if either entry in the minimum is less than $H=v_s t$. The solid that remains satisfies both conditions

$$
z\ge H,\qquad z\sin\theta+r\cos\theta\ge H .
$$

The first boundary is the flat surface, lowered by $H$. The second boundary, solved for depth with $H/\sin\theta=v_d t$, is

$$
z_w(r,t)=v_d t-r\cot\theta .
$$

This is a straight line in the $(r,z)$ plane. Rotated about the dislocation, it is a cone with its apex at depth $v_d t$.

**Half-angle.** Moving up from the apex by $\Delta z$ widens the cone by $r=\Delta z\tan\theta$. The angle between axis and wall is therefore

$$
\theta=\arcsin\frac{v_s}{v_d}.
$$

It does not depend on time. The wall makes the angle $90^\circ-\theta$ with the wafer surface.

**Depth.** The apex is at $v_d t$ and the surrounding surface at $v_s t$, so

$$
h=(v_d-v_s)\,t .
$$

The product $v_d t$ is the tip depth measured from the original surface. The depth of the apex measured from the etched surface is $h$.

**Mouth radius.** The cone meets the lowered surface where $z_w=v_s t$. Hence $R=h\tan\theta$. With

$$
\tan\theta=\frac{\sin\theta}{\sqrt{1-\sin^2\theta}}=\frac{v_s}{\sqrt{v_d^2-v_s^2}}
$$

this becomes

$$
R=\frac{(v_d-v_s)\,v_s t}{\sqrt{(v_d-v_s)(v_d+v_s)}}
= v_s t\,\sqrt{\frac{v_d-v_s}{v_d+v_s}} .
$$

The full width of the mouth is $w=2R$. Depth and width both grow in proportion to time, so the pit keeps its shape as it grows.

## Step 5: check the wall and the mouth separately

**The wall recedes at the right rate.** At fixed $r$, the wall moves down at $\partial z_w/\partial t=v_d$. Its slope is $\partial z_w/\partial r=-\cot\theta$. The speed along the normal is the vertical speed divided by $\sqrt{1+\cot^2\theta}=1/\sin\theta$:

$$
v_{\text{normal}}=\frac{v_d}{\sqrt{1+\cot^2\theta}}=v_d\sin\theta=v_s .
$$

The wall thus obeys premise 2.

**The mouth follows from spheres.** The tip passes depth $z'$ at time $z'/v_d$. From then on, etching spreads from that point as a sphere, whose radius at time $t$ is

$$
v_s\left(t-\frac{z'}{v_d}\right)=H-z'\sin\theta .
$$

In the plane $z=H$ this sphere cuts a circle of radius $\rho$, with

$$
\rho^2=(H-z'\sin\theta)^2-(H-z')^2 .
$$

The mouth is the largest of these circles. Setting the derivative with respect to $z'$ to zero gives

$$
-2\sin\theta\,(H-z'\sin\theta)+2(H-z')=0
\quad\Rightarrow\quad
z'=\frac{H(1-\sin\theta)}{1-\sin^2\theta}=\frac{H}{1+\sin\theta}.
$$

The second derivative is $2\sin^2\theta-2<0$, so this is a maximum. Inserting $z'$ gives

$$
R^2=\frac{H^2-H^2\sin^2\theta}{(1+\sin\theta)^2}
=H^2\,\frac{1-\sin\theta}{1+\sin\theta}
=H^2\,\frac{v_d-v_s}{v_d+v_s},
$$

in agreement with Step 4. The sphere that sets the mouth starts at $z'<H$, from a part of the dislocation that has since been etched away.

## Step 6: why the mouth is narrower than $2v_s t$

It is tempting to set the mouth radius equal to the lateral etch distance $v_s t$. The square root in the result is less than 1, so this estimate is too large. The reason is that the surface moves down while the pit widens, and so cuts the cone at a lower, narrower level.

The limits of the rate ratio show the same effect:

- As $v_d/v_s\to 1$, both $h$ and $R$ tend to zero at fixed $H$. The dislocation then leaves no pit.
- As $v_d/v_s\to\infty$, the half-angle tends to zero and $R\to v_s t$. The tip reaches any fixed depth almost at once, and the full etch time is then available for widening.

The edge of the mouth also has a simple direction of travel. Since

$$
\frac{R}{H}=\sqrt{\frac{1-\sin\theta}{1+\sin\theta}}=\tan\left(\frac{\pi}{4}-\frac{\theta}{2}\right),
$$

the edge moves into the crystal along a straight line inclined at $\pi/4-\theta/2$ to the dislocation. The normal of the flat surface is parallel to the dislocation, and the wall normal is inclined to it at $\pi/2-\theta$. The edge therefore moves along the bisector of the two normals.

## Step 7: use the result in reverse

**Rate ratio from the pit shape.** From $h/R=\cot\theta$ and $1+\cot^2\theta=1/\sin^2\theta$,

$$
\frac{v_d}{v_s}=\sqrt{1+\left(\frac{h}{R}\right)^2}=\sqrt{1+\left(\frac{2h}{w}\right)^2}.
$$

Neither the etch time nor the removed thickness is needed.

**Removed thickness from the pit size.** The depth formula gives $v_d/v_s=1+h/H$. Equating the squares of the two expressions for the rate ratio gives

$$
\left(1+\frac{h}{H}\right)^2=1+\frac{h^2}{R^2}
\quad\Rightarrow\quad
hH^2-2R^2H-R^2h=0 .
$$

The product of the two roots is $-R^2$, so one root is positive:

$$
H=\frac{R^2+R\sqrt{R^2+h^2}}{h}.
$$

A separate step-height measurement of $H$ then tests the premises. If the two values disagree by more than the measurement error, at least one premise does not hold for that etch.

**Removed volume.** The cone below the etched surface has the volume

$$
V=\frac{\pi}{3}R^2h=\frac{\pi}{3}\,v_s^2t^3\,\frac{(v_d-v_s)^2}{v_d+v_s}.
$$

**Time until neighbouring pits touch.** Take two parallel dislocations with the same $v_d$, a distance $a$ apart. The argument of Step 1 applies to the dislocation that a path touches last, because the downward speed before that contact is still at most $v_d$. The etched region is therefore the union of the two single pits and the removed flat layer. The mouths touch when $2R=a$, which gives

$$
t_a=\frac{a}{2v_s}\sqrt{\frac{v_d+v_s}{v_d-v_s}} .
$$

For $t<t_a$ the two mouths are separate circles.

## Numerical illustration: a strongly decorated dislocation

Consider a model silicon layer of thickness 5000 nm with dislocations normal to its surface. Strong decoration is represented by $v_d=3v_s$. The surface rate is an assumed value, $v_s=$ 5 nm/s, and the etch time is 120 s. The lengths and times below belong to this model.

The rate along the dislocation is $v_d=$ 15 nm/s. The tip reaches 1800 nm below the original surface, which is less than the layer thickness, as premise 5 requires.

For $v_d=3v_s$ the general formulas reduce to

$$
\sin\theta=\frac13,\qquad h=2H,\qquad R=\frac{H}{\sqrt2},\qquad \frac{h}{w}=\sqrt2 .
$$

| Quantity | Formula | Value |
|---|---|---|
| Removed thickness | $H=v_s t$ | 600 nm |
| Half-angle | $\theta=\arcsin(v_s/v_d)$ | 19.5° |
| Wall angle to the surface | $90^\circ-\theta$ | 70.5° |
| Pit depth | $h=(v_d-v_s)t$ | 1200 nm |
| Mouth radius | $R=H\sqrt{(v_d-v_s)/(v_d+v_s)}$ | 424 nm |
| Mouth width | $w=2R$ | 849 nm |
| Pit volume | $V=\pi R^2h/3$ | 2.26 × 10⁸ nm³ |

Taking the mouth radius as $v_s t$ would give a width of 1200 nm, too large by the factor $\sqrt2$.

For two such dislocations 2000 nm apart, the mouths touch after $t_a=$ 283 s. The chosen etch time is shorter, so the pits are still separate. Each is a cone 1200 nm deep and 849 nm wide, with a half-angle of 19.5°.